**Switching of a ferroelectric film with broadly distributed waiting times: where do the log t and arctan laws come from?**

I apply a constant voltage between 1 and 3 V to a capacitor with 8 nm of hafnium zirconium oxide (HZO) between two TiN electrodes. Suppose that the film consists of many small regions, each with its own characteristic switching time. How does the distribution of these times fix the switched polarization ΔP(t)? Why does a flat distribution give a straight line in log t and a Lorentzian one an arctangent? And how does the width of the Lorentzian depend on the field if each region obeys the Merz law?

**Answer**

In short: a broad distribution turns the switching law of a single region into a step, so ΔP(t) is 2Ps times the fraction of the film whose characteristic time is shorter than t. The Merz law then translates a spread of local fields into a spread of log times.

**Premises and conventions**

ln is the natural logarithm and log the one to base ten. Times inside log are in seconds. γ is Euler's constant.

(a) The film consists of many regions, each a small share of the area. They switch independently of one another, once, from polarization −Ps to +Ps. ΔP is the resulting change of the area-averaged polarization; the linear dielectric response is not counted in it.

(b) The field is switched on at t = 0 and then stays constant. A region that is still unswitched at time t switches during the next dt with probability h(t) dt, where h(t) = n tⁿ⁻¹/τⁿ. The exponent n > 0 is common to all regions, while τ differs between them. For n = 1 this is a constant switching rate 1/τ.

(c) The share of the area with log τ between z and z + dz is F(z) dz. Regions that never switch are allowed; their share is then missing from ∫F dz.

**Step 1: one region**

Let S(t) be the probability that a region is still unswitched. Premise (b) gives dS/dt = −h(t) S with S(0) = 1, so

S(t) = exp(−∫₀ᵗ h dt′) = exp(−(t/τ)ⁿ).

The region has switched by time t with probability 1 − exp(−(t/τ)ⁿ).

**Step 2: the whole film**

Each switched region contributes 2Ps times its share of the area. With many independent regions, the law of large numbers lets us replace the switched area fraction by its expectation:

ΔP(t) = 2Ps ∫ [1 − exp(−(t/τ)ⁿ)] F(z) dz, with z = log τ.

Put x = log t. Then (t/τ)ⁿ = 10^(n(x−z)), and the switched fraction p = ΔP/(2Ps) is

p(x) = ∫ K(x−z) F(z) dz, with K(u) = 1 − exp(−10^(nu)).

On a logarithmic time axis, every region has the same switching curve K, merely shifted by its own z.

**Step 3: why the kernel acts as a step**

K rises from 0 to 1. Its slope

g(u) = dK/du = n ln10 · 10^(nu) · exp(−10^(nu))

is positive and has unit area. Write K(x−z) as the integral of g(u) from −∞ to x−z. All factors are non-negative, so the order of integration may be exchanged:

p(x) = ∫ g(u) C(x−u) du, where C(y) = ∫ F(z) dz taken from −∞ to y.

So p is the cumulative distribution C, averaged with the weight g. To find the width of this weight, substitute s = 10^(nu). Then g du = e⁻ˢ ds and u = ln s/(n ln10). The standard integrals

∫₀^∞ e⁻ˢ ln s ds = −γ and ∫₀^∞ e⁻ˢ (ln s)² ds = γ² + π²/6

give the mean and the root mean square of u:

⟨u⟩ = −γ/(n ln10)
b = √⟨u²⟩ = √(γ² + π²/6)/(n ln10).

Both depend on n alone. Now let Fmax be the largest value of F. Since C has slope F, |C(x−u) − C(x)| ≤ Fmax |u|. Averaging this, and using ⟨|u|⟩ ≤ √⟨u²⟩, we get

|p(x) − C(x)| ≤ b Fmax.

Stretch a distribution of fixed bounded shape f over W decades, F(z) = f((z−z₀)/W)/W. Then Fmax is proportional to 1/W, and the bound tends to zero as W grows at fixed n. In this limit

ΔP(t) = 2Ps C(log t),

which is what one obtains by replacing K with a unit step: regions with τ < t have switched, the others have not.

**Step 4: flat distribution**

Let F = 1/D between z = A and z = A + D, and zero elsewhere. The step limit gives, for A < log t < A + D,

ΔP(t) = 2Ps (log t − A)/D.

This is a straight line in log t with slope 2Ps/D per decade.

The finite width of K does not change this slope far from both ends. There, C(x−u) = (x−u−A)/D over the range of u that carries the weight g, and the average of a linear function is its value at the mean:

p = (x − A + γ/(n ln10))/D.

The contribution from u beyond the ends is bounded by a tail of the convergent integral ∫|u| g du, divided by D, and vanishes as both ends recede. The kernel therefore moves the line to earlier times by γ/(n ln10) decades.

**Step 5: Lorentzian distribution**

Let F(z) = (1/π) w/((z−x₁)² + w²), with x₁ = log t₁ and half-width w in decades. Its antiderivative is (1/π) arctan((z−x₁)/w), which tends to −1/2 as z → −∞. Hence

ΔP(t) = 2Ps [1/2 + (1/π) arctan((log t − log t₁)/w)].

Since Fmax = 1/(πw), the error of the bracket is at most b/(πw), so the condition for the step limit is w ≫ b. At log t = log t₁ ∓ w the arctangent equals ∓π/4, so the switched fraction grows from 1/4 to 3/4 over 2w decades.

**Step 6: the width from the Merz law**

Three further premises are needed.

(d) A region in a local field E_loc > 0 has τ = τ∞ exp(Ea/E_loc), with τ∞ and the activation field Ea common to all regions. A region with E_loc ≤ 0 does not switch.

(e) E_loc = E + e, where E > 0 is the applied field. The offset e is constant in time and has the Lorentzian density (1/π) δ/(e² + δ²) over the area.

(f) The electrodes are equipotentials, there is no built-in voltage, and the voltage V drops uniformly over the film thickness d. Then E = V/d.

Define L = ln(τ/τ∞) = Ea/E_loc, which is positive for every region that switches. From e = Ea/L − E we have |de/dL| = Ea/L², so the density of L is

(1/π) δ/[(Ea/L − E)² + δ²] · Ea/L²
= (1/π) Ea δ/[(E² + δ²)L² − 2E Ea L + Ea²].

Completing the square in the denominator turns this into

(1/π) ω/[(L − L₁)² + ω²], with L₁ = E Ea/(E² + δ²) and ω = Ea δ/(E² + δ²).

A Lorentzian spread of fields thus gives a Lorentzian spread of log τ, cut off at L = 0. The missing share is that of the regions with E_loc ≤ 0:

q = (1/π) arctan(δ/E).

Integrate the density from L = 0 to ln(t/τ∞). The lower limit contributes (1/π) arctan(L₁/ω) = (1/π) arctan(E/δ) = 1/2 − q. Dividing L by ln10 converts it to decades, so for t > τ∞ the step limit reads

ΔP(t) = 2Ps [1/2 − q + (1/π) arctan((log t − log t₁)/w)],

t₁ = τ∞ exp(L₁),
w = Ea δ/[(E² + δ²) ln10].

For δ ≪ E the share q tends to zero, the form of Step 5 returns, and

w → Ea δ/(E² ln10).

This is the scaling with Ea/E² times the local-field spread. If δ is a fixed field, w is proportional to 1/E². If the spread instead grows with the applied field, δ = ηE with constant η, the same formula gives w proportional to Ea/E.

The two conditions δ ≪ E and w ≫ b can hold together if n Ea/E ≫ 1, because w ln10 is then (Ea/E)(δ/E) and has to exceed √(γ² + π²/6)/n by a wide margin.

**Numerical illustration: 8 nm HZO between TiN, 1 to 3 V**

The following are assumed parameters of a model film: Ps = 0.2 C/m², n = 2, Ea = 4 V/nm, δ = 0.03 V/nm and τ∞ = 10⁻¹³ s. The pulse lasts t = 10⁻⁶ s. "Step" is the formula of Step 6. "Full" is the average ∫ g(u) C(x−u) du of Step 3, evaluated numerically with the same C.

V = 1 V: E = 0.125 V/nm, t₁ = 1.38 s, w = 3.15 decades
ΔP = 0.0304 C/m² (step), 0.0316 C/m² (full)

V = 2 V: E = 0.250 V/nm, t₁ = 7.08 × 10⁻⁷ s, w = 0.822 decades
ΔP = 0.208 C/m² (step), 0.222 C/m² (full)

V = 3 V: E = 0.375 V/nm, t₁ = 4.01 × 10⁻⁹ s, w = 0.368 decades
ΔP = 0.370 C/m² (step), 0.371 C/m² (full)

Take 2 V as the worked case. The field is E = V/d = 0.250 V/nm, which gives L₁ = 15.8, ω = 1.89 and q = 0.0380. The pulse reaches ln(t/τ∞) = 16.1, so the argument of the arctangent is 0.182 and the switched fraction is 0.519 in the step limit. The kernel has b = 0.305 decades, so Step 3 allows an error of at most b/(πw) = 0.118 in this fraction. The actual difference from the full average is 0.0361.

Between 1 and 3 V the width w shrinks by a factor of 8.56, compared with 9 from the limiting law w ∝ 1/V². At 1 V a share q = 0.0750 of the model film sees no positive local field and stays unswitched however long the pulse lasts.